# Lattice misfit of gallium nitride on c-plane sapphire

**Question.** A gallium nitride (GaN) film grows with its c axis normal to c-plane sapphire. The in-plane lattice constants at room temperature are $g=0.3189$ nm for GaN and $a=0.4758$ nm for sapphire. Both in-plane cells are hexagonal, with edges of equal length enclosing 120 degrees. The film is observed to grow with its cell edges turned by 30 degrees from those of sapphire. Take the interface as flat and the substrate as rigid.

Seen along c, the aluminium ions of sapphire lie in columns at the fractional positions $(0,0)$, $(2/3,1/3)$ and $(1/3,2/3)$ of the cell with edges $\mathbf a_1,\mathbf a_2$.

## (a) The length to compare with

*Find the lattice formed by the aluminium columns: its spacing $s$ and the direction of its rows.*

**Answer.** Since $\mathbf a_1\cdot\mathbf a_2=a^2\cos120^\circ=-a^2/2$, a vector $u\mathbf a_1+v\mathbf a_2$ has squared length

$$|u\mathbf a_1+v\mathbf a_2|^2=a^2(u^2+v^2)+2uv\left(-\frac{a^2}{2}\right)=a^2(u^2+v^2-uv).$$

Consider two separations between columns,

$$\mathbf v_1=\frac{2\mathbf a_1+\mathbf a_2}{3},\qquad \mathbf v_2=\frac{-\mathbf a_1+\mathbf a_2}{3}.$$

Their squared lengths are $a^2(4+1-2)/9=a^2/3$ and $a^2(1+1+1)/9=a^2/3$. Hence

$$s=\frac{a}{\sqrt3}=\frac{0.4758\ \text{nm}}{1.7321}=0.2747\ \text{nm}.$$

For the directions, put $\mathbf a_1=a(1,0)$ and $\mathbf a_2=a(-1/2,\sqrt3/2)$. Then $\mathbf v_1=a(1/2,\sqrt3/6)$, whose slope is $1/\sqrt3$, so it points at 30 degrees from $\mathbf a_1$. Likewise $\mathbf v_2=a(-1/2,\sqrt3/6)$ points at 150 degrees. The two vectors enclose 120 degrees and generate a triangular lattice.

This lattice contains the columns and nothing else. A general point is

$$m\mathbf v_1+n\mathbf v_2=\frac{2m-n}{3}\,\mathbf a_1+\frac{m+n}{3}\,\mathbf a_2 .$$

Because $2m-n=2(m+n)-3n$, the remainder of $m+n$ on division by 3 fixes both coordinates up to whole cells. Remainders 0, 1 and 2 give the three listed positions.

The spacing $s$ belongs to a lattice of sites, not to the in-plane translations of sapphire. A single aluminium layer, between two neighbouring oxygen planes, fills two thirds of these sites. A step $\mathbf v_1$ can therefore lead from a filled site to an empty one. The layer is also not flat: its two ions per cell lie about 0.05 nm apart in height, so each of the two sublayers fills one third of the sites.

## (b) The misfit

*Define the misfit relative to the substrate and evaluate it. What does a direct comparison of $g$ with $a$ give?*

**Answer.** The film's cell edges, turned by 30 degrees, lie along $\mathbf v_1$ and $\mathbf v_2$. The parallel lengths to compare are therefore $g$ and $s$:

$$f=\frac{g-s}{s}=\frac{\sqrt3\,g}{a}-1=\frac{0.3189-0.2747}{0.2747}=\frac{0.0442}{0.2747}=0.161 .$$

The misfit is about $+16$ percent. The positive sign means that the free film has the larger spacing.

The direct comparison gives $g/a-1=-33$ percent. It has the opposite sign and describes a different arrangement: an unrotated film with one GaN cell on each sapphire cell. Such a film would have to stretch by $a/g-1=+49$ percent.

## (c) The strain of a film in full registry

*Suppose that every film cell is forced onto one cell of the site lattice. Find the in-plane strain.*

**Answer.** Let the columns of the matrix $G$ be the edges of the free, rotated film cell, and those of $S$ be $\mathbf v_1,\mathbf v_2$. The deformation $F$ must carry one into the other, $FG=S$. Corresponding edges are parallel, with lengths $g$ and $s$, so $S=(s/g)G$ and

$$F=SG^{-1}=\frac{s}{g}\,I .$$

The strain is the same in all in-plane directions, without shear. Its value is

$$e=\frac{s}{g}-1=\frac{s-g}{g}.$$

To relate it to $f$, use $g=s(1+f)$:

$$e=\frac{1}{1+f}-1=-\frac{f}{1+f}=-\frac{0.161}{1.161}=-0.139 .$$

The film would be compressed by about 14 percent. The magnitudes 16 and 14 percent describe the same pair of lengths, referred to the substrate and to the free film respectively. For small misfit, $e=-f+f^2-\dots$, and the distinction disappears to first order. Here $f^2$ is about 0.026, which is too large to drop.

## (d) Registry without forcing

*Now let the film keep its own spacing $g$. After what distance along a row does its registry with the sites repeat?*

**Answer.** Each step along the film row gains an offset $g-s$ relative to the site row. The registry repeats when the accumulated offset equals one site spacing. With $n$ film spacings,

$$n(g-s)=s\quad\Rightarrow\quad n=\frac{s}{g-s}=\frac1f=6.2,$$

and the distance is

$$L=ng=\frac{gs}{g-s}=\frac{0.3189\times0.2747}{0.0442}\ \text{nm}=1.98\ \text{nm}.$$

Since $n$ is not an integer, $L$ is the mean repeat over a long row. Counting the repeats along a row of 100,000 film spacings also gives 1.98 nm. The same distance contains $L/s=g/(g-s)=n+1=7.2$ site spacings, so each repeat holds one substrate site more than film sites.

This is the one-dimensional form of a moiré pattern. As $g$ approaches $s$, $L$ grows without limit. If atoms near the interface shift towards registry, the mismatch is gathered into narrower regions, the misfit dislocations. The mean repeat stays $L$ as long as the mean film spacing stays $g$ and no sites are added or removed.

## (e) Near coincidence and the choice of orientation

*Six film spacings nearly match seven site spacings. Find the strain that makes the match perfect, and the edge of the common cell. Does this match explain the rotation?*

**Answer.** The lengths are $6g=1.913$ nm and $7s=1.923$ nm. The film must stretch by

$$\frac{7s}{6g}-1=+0.50\ \text{percent}.$$

Seven site steps are not an in-plane translation of sapphire, because $7\mathbf v_1=(14\mathbf a_1+7\mathbf a_2)/3$ has fractional coefficients. To find the true common cell, note that the stretched film has edges $\mathbf g_i=7\mathbf v_i/6$. As 6 and 7 share no factor, a film vector is also a site-lattice vector exactly when it has the form $7\mathbf w$, with $\mathbf w$ in the site lattice. By part (a), $\mathbf w=m\mathbf v_1+n\mathbf v_2$ is a sapphire translation exactly when $m+n$ is divisible by 3. Multiplication by 7 does not change whether this holds. So $7\mathbf w$ is a sapphire translation exactly when $\mathbf w$ is one, and the smallest common cell has edges $7\mathbf a_1$ and $7\mathbf a_2$, of length

$$7a=3.33\ \text{nm}.$$

The film fits this cell: $\mathbf a_1=\mathbf v_1-\mathbf v_2$ gives $7\mathbf a_1=6(\mathbf g_1-\mathbf g_2)$, and $\mathbf a_2=\mathbf v_1+2\mathbf v_2$ gives $7\mathbf a_2=6(\mathbf g_1+2\mathbf g_2)$.

The match does not explain the rotation. In an unrotated film, three GaN spacings nearly match two sapphire cells, with a strain $2a/(3g)-1=-0.53$ percent. At room temperature this is almost as small in magnitude, and the common cell is much smaller. With the expansion coefficients of part (f), the two strains at 1300 K are $+0.69$ percent for the rotated film and $-0.35$ percent for the unrotated one, so the order is even reversed. The observed orientation must be settled by interface energies and growth processes, which these lengths do not contain.

## (f) What the comparison of lengths leaves out

*Use these rough typical values: thermal expansion $\alpha_f=5.6\times10^{-6}$ K$^{-1}$ for GaN and $\alpha_s=7.5\times10^{-6}$ K$^{-1}$ for sapphire, growth at 1300 K, room temperature 300 K, biaxial modulus $M=450$ GPa, and thickness $h=0.26$ nm for one Ga–N bilayer. Estimate (i) the misfit at growth, (ii) the stress left by cooling a film that was fully relaxed at growth, and (iii) the elastic energy of the film of part (c). In sapphire the oxygen ions have an in-plane coordinate $x$ of roughly 0.306, where $x=1/3$ would put them on a perfect triangular lattice of spacing $s$. (iv) How far are they displaced?*

**Answer.** (i) With $\Delta T=1000$ K, both spacings expand:

$$1+f_{\text{hot}}=(1+f)\frac{1+\alpha_f\Delta T}{1+\alpha_s\Delta T}=1.1609\times\frac{1.0056}{1.0075}=1.1587 .$$

The misfit falls from 16.1 to 15.9 percent, a small change because each expansion is below 1 percent and the two partly cancel in the ratio.

(ii) The attached film must follow the contraction of the substrate. Its strain is the substrate's length ratio on cooling, divided by that of a free film, minus one:

$$e_{\text{cool}}=\frac{1/(1+\alpha_s\Delta T)}{1/(1+\alpha_f\Delta T)}-1=\frac{1.0056}{1.0075}-1=-0.0019 .$$

For equal strain in both in-plane directions and a free top surface, linear elasticity gives the stress $\sigma=Me$. The result is $-0.85$ GPa, a compression. The strain is more than seventy times smaller than that of part (c).

(iii) The two in-plane directions each contribute $\tfrac12\sigma e$ to the energy density, which is therefore $Me^2$. One film cell has area $A=\sqrt3g^2/2=0.0881$ nm² and holds one Ga–N pair per bilayer:

$$E=Me^2hA\approx1.2\ \text{eV per pair}.$$

The corresponding stress, $Me=-62$ GPa, lies far outside the range where linear elasticity can be trusted. Even the choice of strain measure matters: replacing $e$ by $e+e^2/2$ changes the strain by $e^2/2$, which is the fraction $|e|/2$, or 7 percent, of its magnitude. With the same $M$, this measure gives 1.1 eV, the logarithmic strain $\ln(1+e)$ gives 1.4 eV, and $\tfrac12[1-(1+e)^{-2}]$ gives 1.9 eV. The energy is an order of magnitude.

It still shows why full registry is unfavourable. The elastic cost is paid again in every added bilayer, whereas the energy gained by registry is paid back once, at the interface. With a cost of 1.2 eV per bilayer, a gain of 1 eV per pair is overtaken within the first bilayer, and a gain of 3 eV within the third.

(iv) The displacement is $(1/3-x)a=0.013$ nm, about 5 percent of $s$. It makes the shortest in-plane oxygen distance 0.252 nm instead of 0.275 nm. There are still three oxygen ions per sapphire cell in each plane, so the mean density of sites, and with it the misfit, is unchanged. The local bonding is not.

**Comparison with real films.** GaN layers for light emitters are commonly micrometres thick and grown near the temperature used here, often on a thin nucleation layer of GaN or AlN. The 16 percent is the mismatch that the interface has to accommodate, not the strain of such a layer. With an AlN nucleation layer, the lattice constant that meets sapphire is that of AlN, and the misfit at that interface must be recalculated. The assumption of zero stress at growth also fails in general: each 0.1 percent of strain already present shifts the room-temperature stress by $0.001\times450$ GPa $=0.45$ GPa, about half the cooling stress found above. Bending of the wafer, excluded here by the rigid substrate, relieves only a small part of the stress when the film is thin. For a sapphire biaxial modulus near 600 GPa and a wafer 430 micrometres thick, the relief is about 1 percent for a film of 2 micrometres and about 3 percent for a film of 5.

Most of the values used in these answers are listed in the numerical output below.

## Calculated quantities

```
sapphire lattice constant a = 0.4758 nm
GaN lattice constant g = 0.3189 nm
site spacing found by search = 0.27470 nm
a/sqrt(3) = 0.27470 nm
site row angle from cell edge = 30.00 degrees
filled fraction of sites in one cation layer = 0.6667
length difference g - s = 0.04420 nm
misfit f relative to substrate = 16.09 percent
one-to-one film strain e = -13.86 percent
naive misfit g/a - 1 = -32.98 percent
unrotated one-to-one strain = 49.20 percent
registry repeat L, formula = 1.9821 nm
registry repeat L, counted = 1.9822 nm
film spacings per repeat = 6.215
site spacings per repeat = 7.215
best near coincidence = 6 film : 7 site spacings
length of 6 film spacings = 1.9134 nm
length of 7 site spacings = 1.9229 nm
film strain to lock it = 0.50 percent
edge of full common cell = 3.3306 nm
unrotated 3:2 locking strain = -0.53 percent
rough oxygen coordinate x = 0.306
oxygen shift from ideal site = 0.0130 nm
shortest in-plane O-O distance = 0.2522 nm
rough GaN thermal expansion = 5.6e-06 1/K
rough sapphire thermal expansion = 7.5e-06 1/K
room and growth temperature = 300, 1300 K
misfit at growth temperature = 15.87 percent
strain left by cooling = -0.189 percent
rough biaxial modulus = 450 GPa
stress left by cooling = -0.85 GPa
linear stress of one-to-one film = -62.4 GPa
rough GaN bilayer thickness = 0.26 nm
area per Ga-N pair = 0.0881 nm^2
linear strain energy per Ga-N pair = 1.24 eV
thermal energy kT at growth = 0.112 eV
finite-strain correction to e = 6.9 percent
```
